# When nickel displaces gold from cyanide solution

Judge a gold cyanide bath by the tabulated potentials of the simple ions and nickel will displace gold with almost two volts to spare, whatever else the solution contains. Replace the gold entry by the standard potential of dicyanoaurate and the verdict reverses: nickel should not displace gold at all. Both readings use legitimate potentials, and neither describes the bath. The first ignores what cyanide does to gold. The second ignores what it does to nickel, and also assigns the solution concentrations that cannot coexist.

## A counter-example worked in full

The reaction is the displacement of gold by metallic nickel,

$$\mathrm{Ni(s)+2\,Au(CN)_2^-\rightarrow 2\,Au(s)+dissolved\ Ni(II)}.$$

Its driving force is the voltage $\Delta E=E_{\rm Au}-E_{\rm Ni}$ between the reversible potentials of the two couples in the same solution. Displacement is allowed when $\Delta E>0$. Potentials are reduction potentials against the standard hydrogen electrode at 298.15 K. Activities are approximated by concentrations divided by 1 mol/L, and both metals are taken as pure solids.

The chemical constants are rough values: $E^\circ(\mathrm{Au^+/Au})=1.7$ V, $E^\circ(\mathrm{Ni^{2+}/Ni})=-0.26$ V, and formation constants $\beta_2=10^{39}$ for $\mathrm{Au(CN)_2^-}$ and $\beta_4=10^{30}$ for $\mathrm{Ni(CN)_4^{2-}}$. The bath has round values: dicyanoaurate $a=0.01$, total dissolved nickel $N=0.001$ and free cyanide $c=0.01$. Free cyanide means $\mathrm{CN^-}$ itself, not cyanide bound to a metal or to a proton.

**The gold couple.** Add two steps:

$$\mathrm{Au(CN)_2^-\rightarrow Au^++2CN^-},\qquad \Delta G^\circ=+RT\ln\beta_2,$$

$$\mathrm{Au^++e^-\rightarrow Au},\qquad \Delta G^\circ=-FE^\circ(\mathrm{Au^+/Au}).$$

The first sign is positive because the complex is being taken apart. The sum is the one-electron reduction of dicyanoaurate, whose standard Gibbs energy is $-FE^\circ_{\rm AuCN}$. Dividing by $-F$ gives

$$E^\circ_{\rm AuCN}=E^\circ(\mathrm{Au^+/Au})-\frac{RT}{F}\ln\beta_2 .$$

At this temperature $RT\ln10/2F=29.58$ mV, so a one-electron decade is worth 59.16 mV and

$$E^\circ_{\rm AuCN}=1.70-39(0.05916)=-0.607\ \mathrm V.$$

Reduction releases two cyanides, so the Nernst equation contains $c^2$:

$$E_{\rm Au}=E^\circ_{\rm AuCN}+\frac{RT}{F}\ln\frac{a}{c^2}=-0.607+0.05916\,(-2+4)=-0.489\ \mathrm V.$$

**A metal that ignores cyanide.** Consider first a hypothetical metal M with nickel's aquo-ion potential but no cyanide complex and no insoluble hydroxide. All its dissolved metal is free $\mathrm{M^{2+}}$, and

$$E_{\rm M}=-0.26+0.02958\log_{10}(0.001)=-0.349\ \mathrm V.$$

Hence $\Delta E=-0.489-(-0.349)=-0.140$ V. This metal does not displace gold from the bath, although its aquo-ion gap is $1.70-(-0.26)=1.960$ V in favour of displacement. The hydroxide assumption matters. At pH 11 a hydroxide about as insoluble as nickel's (solubility product roughly $10^{-15}$) would hold $\mathrm{M^{2+}}$ near $10^{-9}$, and $\Delta E$ would then be about $+0.04$ V. M is a device for isolating the effect of cyanide binding, not a description of a real metal in this bath.

**Nickel.** Real nickel binds cyanide. The ratio of complexed to free nickel is $\beta_4c^4=10^{30}10^{-8}=10^{22}$, so the free ion has activity $0.001/10^{22}=10^{-25}$. Then

$$E_{\rm Ni}=-0.26+0.02958\,(-25)=-0.999\ \mathrm V$$

to the precision of the unrounded calculation, and

$$\Delta E=-0.489-(-0.999)=0.511\ \mathrm V,$$

where the last digit again comes from unrounded values. Nickel displaces gold. The Gibbs energy is $-2F\Delta E=-98.5$ kJ per mole of nickel.

M and nickel have the same aquo-ion potential, face the same gold and cyanide activities and have the same total dissolved metal. They give opposite answers. The aquo-ion potentials therefore cannot settle the question. For nickel they happen to give the right sign, with a voltage 1.45 V too large.

The standard dicyanoaurate gap fails differently. It is $-0.607-(-0.26)=-0.347$ V, but it refers to unit $\mathrm{Ni^{2+}}$ beside unit $\mathrm{CN^-}$. At complexation equilibrium these would require a tetracyanonickelate activity of $\beta_4=10^{30}$. The gap is a sound thermodynamic constant, but its standard state is not a solution that can be prepared.

## The general statement

Let a second ligand, held at free level $l$, bind nickel one-to-one with constant $K_L$. Define $\alpha$ as total dissolved nickel divided by free $\mathrm{Ni^{2+}}$. For fast, equilibrated speciation,

$$\boxed{\Delta E=E^\circ_{\rm AuCN}-E^\circ_{\rm Ni}+\frac{RT}{2F}\ln\frac{a^2\alpha}{c^4N}},\qquad \alpha=1+\beta_4c^4+K_Ll ,$$

where $E^\circ_{\rm Ni}=E^\circ(\mathrm{Ni^{2+}/Ni})$. Four quantities in this formula can vary with the bath: dicyanoaurate $a$, free cyanide $c$, dissolved nickel $N$ and nickel complexation $\alpha$. They are not independent, because cyanide also enters $\alpha$.

The symbol $a$ is the activity of dicyanoaurate itself. It equals the dissolved gold concentration when this complex dominates, and solid $\mathrm{AuCN}$ is assumed absent. The nickel model keeps the free ion, the tetracyano complex and the second-ligand complex.

## Proof

Write $\mu_i=\mu_i^\circ+RT\ln a_i$ for each dissolved species. Let $\xi$ be the amount of nickel metal dissolved per litre. If the product is free $\mathrm{Ni^{2+}}$, the reaction consumes two dicyanoaurates and releases four cyanides, so

$$\frac{dG}{d\xi}=2\mu_{\rm Au(s)}+\mu_{\rm Ni^{2+}}+4\mu_{\rm CN}-\mu_{\rm Ni(s)}-2\mu_{\rm AuCN}.$$

It does not matter that most nickel may end up in a complex. At speciation equilibrium,

$$\mu_{\rm Ni(CN)_4}=\mu_{\rm Ni^{2+}}+4\mu_{\rm CN},$$

so making the complex, instead of the free ion and four free cyanides, changes $G$ by the same amount. The second ligand obeys the corresponding equality, with its chemical potential fixed by the reservoir that holds $l$ constant; $G$ then includes the reservoir.

Collect the standard terms. Two gold reductions contribute $-2FE^\circ_{\rm AuCN}$, and the oxidation of one nickel atom contributes $+2FE^\circ_{\rm Ni}$. The activity terms are $RT\ln[\mathrm{Ni^{2+}}]$, $4RT\ln c$ and $-2RT\ln a$. Therefore

$$\frac{dG}{d\xi}=-2F(E^\circ_{\rm AuCN}-E^\circ_{\rm Ni})+RT\ln\frac{[\mathrm{Ni^{2+}}]\,c^4}{a^2}.$$

Two electrons pass per nickel atom, so $dG/d\xi=-2F\Delta E$. Division by $-2F$ inverts the logarithm's argument:

$$\Delta E=E^\circ_{\rm AuCN}-E^\circ_{\rm Ni}+\frac{RT}{2F}\ln\frac{a^2}{[\mathrm{Ni^{2+}}]\,c^4}.$$

The nickel balance supplies the free-ion activity:

$$N=[\mathrm{Ni^{2+}}]+\beta_4c^4[\mathrm{Ni^{2+}}]+K_Ll[\mathrm{Ni^{2+}}]=\alpha[\mathrm{Ni^{2+}}].$$

Substituting $[\mathrm{Ni^{2+}}]=N/\alpha$ gives the boxed result.

The formula was tested against a numerical derivative of the Gibbs energy, minimised over nickel speciation. The test used $a=0.01$, $N=0.001$, $K_Ll=10$, a total of 0.014 mol/L of cyanide not bound to gold, and $\log_{10}\beta_4=4$, 9 and 30. These cases include both signs of $\Delta E$. The largest disagreement was $2.7\times10^{-4}$ mV.

An equivalent criterion follows from setting $\Delta E=0$ before eliminating the free ion. Displacement is allowed when

$$[\mathrm{Ni^{2+}}]<\exp\left\{\frac{2F(E_{\rm Au}-E^\circ_{\rm Ni})}{RT}\right\}.$$

In the alkaline example the right side is $1.83\times10^{-8}$. Total nickel, 0.001, exceeds this threshold; free nickel, $10^{-25}$, is far below it. An analysis of total dissolved nickel therefore cannot be inserted as though it were the free-ion activity.

## Where cyanide control stops

Hold $a$, $N$ and $K_Ll$ fixed. The part of $\Delta E$ that varies with cyanide is $(RT/2F)(\ln\alpha-4\ln c)$. Differentiating the first logarithm,

$$\frac{d\ln\alpha}{d\ln c}=\frac{c}{\alpha}\,4\beta_4c^3=\frac{4\beta_4c^4}{\alpha}\equiv\bar n .$$

Here $\bar n$ is the mean number of cyanides bound per dissolved nickel: four times the fraction present as $\mathrm{Ni(CN)_4^{2-}}$. Since $d\ln c=\ln10\;d\log_{10}c$,

$$\frac{d\Delta E}{d\log_{10}c}=-\frac{RT\ln10}{2F}\,(4-\bar n).$$

When nickel binds no cyanide, $\bar n=0$ and each decade of free cyanide costs 118.3 mV. When nickel is fully tetracyano, $\bar n\to4$ and the cost vanishes. The stoichiometry shows why:

$$\mathrm{Ni+2Au(CN)_2^-\rightarrow2Au+Ni(CN)_4^{2-}}.$$

The four cyanides released by two gold ions are the four taken up by one nickel ion. No free cyanide remains in the equation.

To find the limiting voltage, factor $\beta_4c^4$ out of $\alpha$:

$$\frac{\alpha}{c^4}=\beta_4\left(1+\frac{1+K_Ll}{\beta_4c^4}\right).$$

The driving force separates into

$$\Delta E=\Delta E_{\rm floor}+\frac{RT}{2F}\ln\left(1+\frac{1+K_Ll}{\beta_4c^4}\right),$$

$$\Delta E_{\rm floor}=E^\circ_{\rm AuCN}-E^\circ_{\rm Ni}+\frac{RT}{2F}\ln\frac{\beta_4a^2}{N}.$$

The added logarithm is positive, so within this model $\Delta E$ stays above its floor at any finite $c$. For the example, $\log_{10}(a^2/N)=-4+3=-1$, and

$$\Delta E_{\rm floor}=-0.347+0.02958\,(30-1)=0.511\ \mathrm V.$$

The sweep below holds $a=0.01$ and $N=0.001$, with no second ligand. Its last column omits nickel-cyanide complexation and so describes metal M.

| $c$ (mol/L) | $\bar n$ | $\Delta E$, nickel (V) | $\Delta E$, metal M (V) |
|---|---|---|---|
| $10^{-10}$ | 0.000 | 0.806 | 0.806 |
| $10^{-8}$ | 0.040 | 0.570 | 0.570 |
| $10^{-7}$ | 3.960 | 0.511 | 0.451 |
| $10^{-6}$ | 4.000 | 0.511 | 0.333 |
| $10^{-4}$ | 4.000 | 0.511 | 0.096 |
| $10^{-2}$ | 4.000 | 0.511 | −0.140 |

The change between the second and third rows is abrupt because the complex fraction depends on $c^4$. One decade of cyanide changes the ratio of complexed to free nickel by four decades. Part of this sharpness comes from keeping a single complex: with rough constants for $\mathrm{Ni(CN)_2}$ and $\mathrm{Ni(CN)_3^-}$ included, $\bar n$ in these two rows becomes about 0.2 and 3.6, while $\Delta E$ moves by only a few millivolts.

For metal M the crossing follows from $\alpha=1$:

$$4\log_{10}c=\log_{10}\frac{a^2}{N}+\frac{E^\circ_{\rm AuCN}-E^\circ_{\rm Ni}}{0.02958\ \mathrm V}
=-1-11.7,$$

which gives $c=6.54\times10^{-4}$ mol/L with unrounded inputs. More cyanide than this stops displacement by M; a nickel-like hydroxide at pH 11 would move the crossing to roughly 0.02 mol/L. Nickel has no such crossing in the model at the stated $a$ and $N$, because its floor is positive there. At this $N$ the floor reaches zero only when $a$ has fallen to about $2\times10^{-11}$.

That sign depends on the strength of the nickel complex. Setting the floor to zero gives

$$\log_{10}\beta_4=\frac{0.347}{0.02958}+1\approx12.7 .$$

A metal with nickel's aquo potential but a weaker tetracyano complex than this would stop displacing gold at sufficiently high free cyanide, for the stated $a$ and $N$. Nickel's rough value lies 17 decades above the threshold.

Dissolved nickel still matters on the floor. At fixed $a$, $c$ and ligand level, a tenfold increase in $N$ lowers $\Delta E$ by 29.58 mV. A tenfold loss of dicyanoaurate, with the other quantities fixed, lowers it by 59.16 mV. Ageing of a bath by these two changes therefore weakens the driving force slowly.

## An acid bath and a second ligand

Protonation changes free cyanide without changing the cyanide inventory. Let $T_{\rm CN}$ be the cyanide not bound to metal, present as $\mathrm{CN^-}$ or $\mathrm{HCN}$. The acid equilibrium gives $[\mathrm{HCN}]=c\,10^{\mathrm{p}K_a-\mathrm{pH}}$, so

$$T_{\rm CN}=c\left(1+10^{\mathrm{p}K_a-\mathrm{pH}}\right),\qquad c=\frac{T_{\rm CN}}{1+10^{\mathrm{p}K_a-\mathrm{pH}}}.$$

Take pH 5, $T_{\rm CN}=0.001$ mol/L and the rough value $\mathrm{p}K_a=9.2$. Then $c=0.001/(1+10^{4.2})=6.31\times10^{-8}$ mol/L. With $a$ and $N$ unchanged, the gold potential is

$$E_{\rm Au}=-0.607+0.05916\,(-2+14.4)=0.126\ \mathrm V.$$

For nickel without a second ligand, $\beta_4c^4=10^{1.2}$, so $\alpha=16.84$ and

$$E_{\rm Ni}=-0.26+0.02958\,[-3-\log_{10}(16.84)]=-0.385\ \mathrm V.$$

The difference is again 0.511 V. Both electrode potentials are about 0.615 V higher than in the alkaline bath, but within the model the driving force has changed by less than 1 mV. Two omissions matter at this pH. Protonated forms of tetracyanonickelate would add to $\alpha$ and could raise $\Delta E$ by roughly 0.02 V. The product $[\mathrm{Ni^{2+}}][\mathrm{Ni(CN)_4^{2-}}]\approx6\times10^{-8}$ also exceeds a rough solubility product of solid nickel cyanide, about $2\times10^{-9}$, so this solution is probably supersaturated, as are the $10^{-8}$ and $10^{-7}$ rows of the sweep. Precipitation at the same $c$ would lower the dissolved nickel and raise $\Delta E$ here by about 0.02 V. Both corrections are small beside 0.615 V. A large shift in the gold potential is therefore not, by itself, evidence of a large shift in the tendency to displace gold.

Now add a second nickel ligand with $K_Ll=1000$, holding $c$, $a$ and $N$ fixed. The coefficient rises from 16.84 to 1016.84, and the gain is

$$0.02958\log_{10}\frac{1016.84}{16.84}=0.053\ \mathrm V,$$

which brings $\Delta E$ to 0.564 V. The ligand also restores cyanide control: $\bar n$ falls to $4(15.84)/1016.84=0.06$, so the local slope is again close to its uncomplexed value. These figures depend on holding $c$ fixed. In a closed bath the ligand frees cyanide that was bound to nickel. With the cyanide inventory conserved at pH 5, $c$ rises to $1.8\times10^{-7}$ mol/L, $\bar n$ falls only to about 2.0 and the gain is 8 mV. In the alkaline bath the same addition would have no visible effect, since 1000 is negligible beside $\beta_4c^4=10^{22}$.

## Comparison with immersion gold baths

Immersion gold can be deposited on electroless nickel from dicyanoaurate in a hot, mildly acidic solution containing organic ligands. The pH 5 case is nearer to that process than the alkaline case, whose 0.01 mol/L of free cyanide was chosen to expose the difference between nickel and M. Gold near 0.01 mol/L is a reasonable rough scale; dissolved nickel varies with bath age. The value $K_Ll=1000$ is of the order expected for citrate at pH 5. A strong chelator such as EDTA gives roughly $10^{10}$, which in the model lifts $\Delta E$ to about 0.7 to 0.8 V, well above the floor. Such a bath also differs from the model in its temperature and in the composition of the nickel deposit, which can contain phosphorus.

The following allowances are assumed values, evaluated for the alkaline example.

- **Constants.** Errors of 0.05 V in the dicyanoaurate potential, 0.03 V in the nickel potential and one decade in $\beta_4$ add to 110 mV.
- **Temperature.** At fixed activities and constant reaction entropy, heating changes the voltage by $[\Delta S^\circ-R\ln(N/a^2)]\Delta T/2F$. For 358.15 K and an assumed entropy magnitude of 200 J/(mol K), the first part is 62 mV in magnitude; the concentration part is −6.0 mV.
- **Ionic activity.** The Davies estimate at ionic strength 0.1 mol/L, with coefficient 0.51, gives 6.3 mV. It is positive because the doubly charged product is stabilised more than the two singly charged reactants.
- **Nickel alloying.** A solid nickel activity of 0.8, an ideal-mixing value, gives −2.9 mV.
- **A fifth cyanide.** An assumed binding constant of 1 L/mol for $\mathrm{Ni(CN)_5^{3-}}$ gives 0.13 mV.

Their magnitudes sum to 187 mV, well below 511 mV. Within these allowances the positive sign survives, but the voltage is fixed only to the range 0.32 to 0.70 V. The alloying allowance does not cover a surface enriched in phosphorus as nickel dissolves: rough data for nickel phosphide equilibria give nickel activities from about 0.2 down to about $10^{-12}$, a loss of 0.02 to 0.35 V, and at the far end the sign is no longer assured by this budget. Omitted dissolved nickel complexes would add positive terms to $\alpha$, and so would raise $\Delta E$ at the same $a$, $c$ and $N$.

## What the sign does not tell

A positive $\Delta E$ permits displacement; it does not give a plating rate, a thickness or an adherent deposit. An oxide film can block nickel dissolution, and a growing gold layer can cut off access to the nickel beneath it. Neither effect appears in a reversible potential.

Nickel can also give its electrons to another reaction. For hydrogen at unit activity, the voltage available for hydrogen evolution is

$$E_{\rm H}-E_{\rm Ni}=-0.05916\,\mathrm{pH}-E_{\rm Ni}.$$

It is 0.349 V for the alkaline bath at pH 11 and 0.089 V for the acid bath at pH 5 without the second ligand. Dissolved oxygen is a stronger competitor: for air, its reversible potential lies about 1.06 V above $E_{\rm Au}$ in the alkaline bath and 0.80 V above it in the acid bath, so it can oxidise nickel and also redissolve deposited gold. Hydrogen evolution on nickel is thermodynamically allowed in both baths as well. If it proceeds, some nickel dissolves without depositing gold, and the potential of the working surface is set by the rates of all the reactions on it. That mixed potential should not be read as either $E_{\rm Au}$ or $E_{\rm Ni}$.

The equilibrium formula also needs its stated chemistry. If solid $\mathrm{AuCN}$ forms, $a$ must be the dicyanoaurate that remains in solution. If a nickel solid precipitates, $N$ must be the nickel that remains dissolved. If complexation is slow beside dissolution, free nickel near the surface may exceed $N/\alpha$, and the local driving force is then smaller than the equilibrium value. The numerical output lists the constants, potentials and allowances used here.

## Table of computed values

```
Temperature: 298.15 K
Rough E0 Au+/Au: 1.70 V
Rough E0 Ni2+/Ni: -0.26 V
Rough log10 beta2, beta4; pKa HCN: 39, 30; 9.2
Aquo-ion standard gap: 1.960 V
E0 Au(CN)2-/Au: -0.607 V
Standard gap, Au(CN)2- against Ni2+: -0.347 V
E0 Ni(CN)4^2-/Ni: -1.147 V
RT ln10/2F: 29.58 mV
Slope without Ni complexing: -118.3 mV/decade
Gold, total dissolved nickel: 0.01, 0.001 mol/L
Alkaline free cyanide: 0.01 mol/L
Alkaline gold potential: -0.489 V
Alkaline Ni potential, complexing omitted: -0.349 V
Alkaline Ni potential, complexed: -0.999 V
Alkaline drive, complexing omitted: -0.140 V
Alkaline drive, complexed: 0.511 V
Alkaline reaction Gibbs energy: -98.5 kJ/mol Ni
Alkaline nickel alpha: 1.00e+22
Free Ni2+ activity: 1.00e-25
Free Ni2+ activity that stops displacement: 1.83e-08
Crossing cyanide, complexing omitted: 6.54e-04 mol/L
High-cyanide floor: 0.511 V
Critical log10 beta4 for zero floor: 12.74
Acid bath pH, unbound cyanide: 5, 0.001 mol/L
Acid free cyanide: 6.31e-08 mol/L
Acid gold potential: 0.126 V
Acid nickel alpha, no second ligand: 16.84
Acid nickel potential, no second ligand: -0.385 V
Acid drive, no second ligand: 0.511 V
Second-ligand K_L l: 1000
Acid drive, with second ligand: 0.564 V
Sweep: cyanide mol/L | mean CN per Ni | drive V | drive V, omitted
  1e-10 | 0.000 | 0.806 | 0.806
  1e-08 | 0.040 | 0.570 | 0.570
  1e-07 | 3.960 | 0.511 | 0.451
  1e-06 | 4.000 | 0.511 | 0.333
  1e-04 | 4.000 | 0.511 | 0.096
  1e-02 | 4.000 | 0.511 | -0.140
Assumed errors: 0.05 V gold, 0.03 V nickel, 1 in log10 beta4
Combined constant error: 110 mV
Hot bath, assumed entropy bound: 358.15 K, 200 J/(mol K)
Entropy shift bound: 62 mV
Hot-bath concentration shift: -6.0 mV
Ionic strength, Davies A: 0.1 mol/L, 0.51
Ionic activity shift: 6.3 mV
Assumed alloy Ni activity, K5: 0.8, 1 L/mol
Alloy shift: -2.9 mV
Fifth-cyanide shift: 0.13 mV
Sum of shift magnitudes: 187 mV
Hydrogen evolution drive, pH 11: 0.349 V
Hydrogen evolution drive, pH 5: 0.089 V
Largest Gibbs-test error: 2.7e-04 mV
```
